# Supercell averages of electron levels compared with adiabatic Allen-Heine-Cardona theory: a program that tests the result

```python
# Under test: for a nondegenerate supercell eigenvalue eps(u) and harmonic thermal nuclei,
#   <eps> = eps(0) + D2 + D4 + ..., D2 = Fan + RIA + NRI (adiabatic Allen-Heine-Cardona),
#   D4 = (1/8) sum_{nu,mu} sigma_nu^2 sigma_mu^2 d^4 eps / dx_nu^2 dx_mu^2.
# C = <u_a u_b>, D = <n|d_a d_b H|n>, F = 2Re<n|d_a H G d_b H|n>, G = Q/(eps_n - H0),
# RIA = -(1/2) sum F Cbar, NRI = (1/2) sum_offsite D (C - Cbar), Cbar = mean on-site C.
# Model: diatomic chain, Gaussian wells of depth A_j exp[-beta (u_{j+1} - u_{j-1})],
# plane waves, N cells, two filled bands. Units: eV, Angstrom, u.
import numpy as np
from scipy import constants as sc
from numpy.polynomial.hermite_e import hermegauss
from sympy import finite_diff_weights, Integer

H2M = sc.hbar**2/(2*sc.m_e)/sc.e*1e20          # hbar^2/2m_e, eV A^2
H2U = sc.hbar**2/sc.atomic_mass/sc.e*1e20      # hbar^2/u, eV A^2
KB = sc.k/sc.e
a, tau, width, beta0 = 2.5, np.array([0.0, 1.0]), 0.35, 0.5
depth, mass, spring = np.array([30., 18.]), np.array([10., 20.]), np.array([20., 10.])
N, MPW, T0, UH = 3, 15, 300.0, 4.0
L, NA = N*a, 2*N
rng = np.random.default_rng(1)
bose = lambda hw, T: 0.0*hw if T == 0 else 1/np.expm1(hw/(KB*T))

# one oscillator in the number basis: Gaussian density, cubic shift
nb, bw = 120, 0.8
xm = np.diag(np.sqrt(np.arange(1, nb)/2), 1); xm = xm + xm.T
pop = np.exp(-bw*np.arange(nb)); pop /= pop.sum()
s2 = 0.5/np.tanh(bw/2)
xv, xu = np.linalg.eigh(xm); px = pop @ xu**2
assert abs(px@xv**2 - s2) < 1e-10 and abs(px@xv**4 - 3*s2**2) < 1e-9
for s in (0.5, 1.5, 2.5):
    assert abs(px@np.cos(s*xv) - np.exp(-s*s*s2/2)) < 1e-10
x6 = xm[:60, :60]
ea, ua = np.linalg.eigh(np.diag(np.arange(60)+0.5) + 0.01*x6@x6@x6/6)
pa_ = np.exp(-1.5*(ea-ea[0])); pa_ /= pa_.sum()
assert abs(pa_@np.diag(ua.T@x6@ua)/(-0.01*0.5/np.tanh(0.75)/2) - 1) < 1e-2

def split(D, F, C, dim):
    """Fan, full DW, RIA, NRI, and the displacement-difference form of NRI"""
    n = len(C)//dim
    D4, F4, C4 = (X.reshape(n, dim, n, dim) for X in (D, F, C))
    on = np.einsum('iaib->iab', C4)
    Cb = 0.5*(on[:, :, None, :] + on.transpose(1, 0, 2)[None])
    off = (1-np.eye(n))[:, None, :, None]
    diff = 2*Cb - C4 - C4.transpose(0, 3, 2, 1)
    return (0.5*np.sum(F*C), 0.5*np.sum(D*C), -0.5*np.sum(F4*Cb),
            0.5*np.sum(off*D4*(C4-Cb)), -0.25*np.sum(off*D4*diff))

# three dimensions: random matrices obeying only the translation sum rule
P = np.eye(12) - np.kron(np.ones((4, 4))/4, np.eye(3))
X, Fr, Y = (rng.normal(size=(12, 12)) for _ in range(3))
Fr = Fr + Fr.T
r = split(P@(X+X.T)@P - Fr, Fr, Y@Y.T, 3)
assert abs(r[1]-r[2]-r[3]) < 1e-9 and abs(r[3]-r[4]) > 1e-3

# primitive-cell (Bloch) side
def wells(K):
    return [-depth[i]*width*np.sqrt(2*np.pi)*np.exp(-(K*width)**2/2 - 1j*K*tau[i])/a
            for i in (0, 1)]
def bloch(k, M):
    m = np.array([i for i in range(-M, M+1) if (i-k) % N == 0])
    p = wells(2*np.pi/L*(m[:, None]-m[None, :]))
    E, U = np.linalg.eigh(np.diag(H2M*(2*np.pi*m/L)**2) + p[0] + p[1])
    return m, E, U
def phonons(q, ms):
    Mi = mass*ms
    o = -(spring[0] + spring[1]*np.exp(-2j*np.pi*q/N))/np.sqrt(Mi[0]*Mi[1])
    w2, e = np.linalg.eigh(np.array([[spring.sum()/Mi[0], o], [np.conj(o), spring.sum()/Mi[1]]]))
    return [(np.sqrt(H2U*w2[v]), e[:, v]/np.sqrt(Mi)) for v in (0, 1) if not (q == 0 and v == 0)]
def ahc(k, band, beta=beta0, T=T0, ms=1.0, M=MPW):
    m0, E0, U0 = bloch(k, M); c = U0[:, band]
    K0 = 2*np.pi/L*(m0[:, None]-m0[None, :]); p0 = wells(K0)
    o = dict(fan=0., dw=0., dyn=0., deg=0.); Con = np.zeros(2)
    for q in range(N):
        mq, Eq, Uq = bloch((k+q) % N, M)
        K = 2*np.pi/L*(mq[:, None]-m0[None, :]); p = wells(K)
        ph = np.exp(2j*np.pi*q/N)
        d = E0[band]-Eq; ok = abs(d) > 1e-6; f = (np.arange(len(Eq)) < 2)*1.0
        for hw, u in phonons(q, ms):
            amp, n = H2U/(2*hw), bose(hw, T)
            st = [u[1]*(1-np.conj(ph)), u[0]*(ph-1)]
            dV = sum(p[i]*(-1j*K*u[i] - beta*st[i]) for i in (0, 1))
            g2 = amp*abs(Uq.conj().T@dV@c)**2/N
            o['fan'] += (2*n+1)*np.sum(g2[ok]/d[ok])
            o['dyn'] += np.sum((g2*((n+1-f)/(d-hw) + (n+f)/(d+hw)))[ok])
            if q: o['deg'] += (2*n+1)*g2[~ok].sum()
            d2 = sum(p0[i]*(-1j*K0*u[i] - beta*st[i])
                     * (-1j*K0*np.conj(u[i]) - beta*np.conj(st[i])) for i in (0, 1))
            o['dw'] += 0.5*amp*(2*n+1)/N*(c.conj()@d2@c).real
            Con += amp*(2*n+1)*abs(u)**2/N
    h = [U0.conj().T@(-1j*K0*p0[i])@c for i in (0, 1)]
    ok = np.arange(len(E0)) != band
    o['ria'] = sum(-0.5*(Con[i]+Con[j])
                   * np.sum((h[i].conj()*h[j]).real[ok]/(E0[band]-E0)[ok])
                   for i in (0, 1) for j in (0, 1))
    o['tot'] = o['fan'] + o['dw']; o['scale'] = abs(o['fan']) + abs(o['dw'])
    return o

# supercell side
m = np.arange(-MPW, MPW+1); idx = m[:, None]-m[None, :] + 2*MPW
K = 2*np.pi/L*np.arange(-2*MPW, 2*MPW+1); kin = np.diag(H2M*(2*np.pi*m/L)**2)
R = np.array([(j//2)*a + tau[j % 2] for j in range(NA)]); Ma = np.tile(mass, N)
V0 = (-np.tile(depth, N)[:, None]*width*np.sqrt(2*np.pi)/L
      * np.exp(-(K*width)**2/2 - 1j*np.outer(R, K)))
def potential(u, beta):
    amp = np.exp(-beta*(np.roll(u, -1, 1) - np.roll(u, 1, 1)))
    return np.sum(V0*amp[:, :, None]*np.exp(-1j*u[:, :, None]*K), axis=1)
def levels(u):
    return np.concatenate([np.linalg.eigvalsh(kin + potential(u[i:i+1000], beta0)[:, idx])
                           for i in range(0, len(u), 1000)])
Phi = np.zeros((NA, NA))
for j in range(NA):
    b = np.zeros(NA); b[j] = -1; b[(j+1) % NA] = 1
    Phi += spring[j % 2]*np.outer(b, b)
w2, ev = np.linalg.eigh(Phi/np.sqrt(np.outer(Ma, Ma)))
hw = np.sqrt(H2U*w2[1:]); occ = bose(hw, T0)
assert np.allclose(hw, np.sort([x[0] for q in range(N) for x in phonons(q, 1.)]), atol=1e-10)
S = ev[:, 1:]/np.sqrt(Ma)[:, None]*np.sqrt(H2U/(2*hw)*(2*occ+1))
C = S@S.T; nm = NA-1
E, U = np.linalg.eigh(kin + V0.sum(0)[idx])
st = [5, 6]                                    # Gamma valence maximum, conduction minimum
assert min(E[5]-E[4], E[6]-E[5], E[7]-E[6], E[3]-E[2]) > 1.0 and E[4]-E[3] < 1e-9
assert np.allclose(E[st], bloch(0, MPW)[1][1:3], atol=1e-9)
w = np.zeros((NA, len(K), NA), complex)        # d ln(well j)/d u_a
for j in range(NA):
    w[j, :, j] = -1j*K; w[j, :, (j+1) % NA] -= beta0; w[j, :, (j-1) % NA] += beta0
eig = lambda V: U.conj().T@V[..., idx]@U
def green(En, n):
    d = En[n]-En; d[n] = np.inf
    return 1/d
A = [ahc(0, 1), ahc(0, 2)]
H1 = eig(np.einsum('jk,jka->ak', V0, w)); H2 = eig(np.einsum('jk,jka,jkb->abk', V0, w, w))
nri = []
for n, o in zip(st, A):
    D = H2[:, :, n, n].real
    F = 2*np.einsum('am,bm->ab', H1[:, n, :]*green(E, n), H1[:, :, n]).real
    assert abs((D+F).sum(1)).max() < 1e-9 and abs(F.sum(1)).max() > 1e-3
    r = split(D, F, C, 1); nri.append(r[3])
    assert np.allclose(r[:3], [o['fan'], o['dw'], o['ria']], atol=1e-10)
    assert abs(o['dw']-o['ria']-r[3]) < 1e-10 and abs(r[3]-r[4]) < 1e-12
assert max(map(abs, nri)) > 1e-4
for b in (1, 2):
    o = ahc(0, b, beta=0.0); assert abs(o['dw']-o['ria']) < 1e-10
    assert abs(ahc(0, b, M=21)['tot'] - A[b-1]['tot']) < 2e-5
    lo, hi = ahc(0, b, T=0, ms=100.), ahc(0, b, T=0, ms=400.)
    assert abs(lo['tot']-2*hi['tot']) < 1e-9
    assert abs((lo['dyn']-lo['fan'])/(hi['dyn']-hi['fan'])/4 - 1) < 0.05
    c1_, c2_ = ahc(0, b, T=5e4), ahc(0, b, T=1e5, ms=4.)
    assert abs(2*c1_['tot']-c2_['tot']) < 1e-3*c2_['scale']

# quartic term from Rayleigh-Schroedinger theory with Wick pairing
wm = np.einsum('jka,av->jkv', w, S)
X1 = eig(np.einsum('jk,jka->ak', V0, wm)); X2 = eig(np.einsum('jk,jka,jkb->abk', V0, wm, wm))
X3 = eig(np.einsum('jk,jka,jkb,jkc->abck', V0, wm, wm, wm))
X4 = eig(np.einsum('jk,jka,jkb,jkc,jkd->abcdk', V0, wm, wm, wm, wm))
es = lambda *x: np.einsum(*x, optimize=True)
wick = lambda T: (np.einsum('aabb', T) + np.einsum('abab', T) + np.einsum('abba', T)).real
def quartic(n):
    G, I = green(E, n), np.eye(len(E))
    r1, c1, r2, c2 = X1[:, n, :]*G, X1[:, :, n]*G, X2[:, :, n, :]*G, X2[..., n]*G
    B1 = X1 - X1[:, n, n][:, None, None]*I; B2 = X2 - X2[:, :, n, n][:, :, None, None]*I
    Tb = (es('am,bcdm->abcd', r1, X3[..., n]) + es('abcm,dm->abcd', X3[..., n, :], c1))/6
    Tc = es('abm,cdm->abcd', r2, X2[..., n])/4
    Td = (es('am,bml,cdl->abcd', r1, B1, c2) + es('am,bcml,dl->abcd', r1, B2, c1)
          + es('abm,cml,dl->abcd', r2, B1, c1))/2
    Te = (es('am,bml,l,clp,dp->abcd', r1, B1, G, B1, c1)
          - es('am,bm,cl,dl->abcd', r1, X1[:, :, n], r1, c1))
    return np.array([wick(T) for T in (X4[..., n, n]/24, Tb, Tc, Td, Te)])
Q = np.array([quartic(n) for n in st]); D4 = Q.sum(1); sc4 = abs(Q).sum(1)
D2 = np.array([o['tot'] for o in A]); sc2 = np.array([o['scale'] for o in A])
slope = np.array([np.linalg.norm(X1[:, n, n]) for n in st]); assert slope.max() > 1e-3

# finite differences of diagonalized eigenvalues
h = 0.25; xs = h*np.arange(-4, 5)
fw = finite_diff_weights(4, [Integer(i) for i in range(-4, 5)], 0)
f2 = np.array([float(x) for x in fw[2][-1]])/h**2; f4 = np.array([float(x) for x in fw[4][-1]])/h**4
fd2, one, two = np.zeros(2), np.zeros(2), np.zeros(2)
for v in range(nm):
    e = levels(np.outer(xs, S[:, v]))[:, st] - E[st]
    fd2 += f2@e/2; one += f4@e/8
    for t in range(v+1, nm):
        u = (xs[:, None, None]*S[:, v] + xs[None, :, None]*S[:, t]).reshape(-1, NA)
        two += np.outer(f2, f2).ravel()@(levels(u)[:, st] - E[st])/4
assert np.all(abs(fd2-D2) < 1e-5*sc2)
assert np.all(abs(one+two-D4) < 5e-4*sc4 + 1e-8)

# Gauss-Hermite average over all modes with covariance lam*C
def average(npt, lam):
    x, wt = hermegauss(npt); wt = wt/np.sqrt(2*np.pi)
    g = np.indices((npt,)*nm).reshape(nm, -1).T
    return np.prod(wt[g], axis=1)@(levels(np.sqrt(lam)*x[g]@S.T)[:, :8] - E[:8])
lams = np.array([0.125, 0.25, 0.375, 0.5])
coef = np.linalg.solve(lams[:, None]**np.arange(1, 5), np.array([average(5, l) for l in lams]))
assert np.all(abs(coef[0, st]-D2) < 1e-5*sc2) and np.all(abs(coef[1, st]-D4) < 1e-3*sc4)
full, full5 = average(6, 1.0)[st], average(5, 1.0)[st]
assert np.all(abs(full-full5) < 1e-3*sc4) and np.all(abs(full-D2-D4) < 0.2*sc4)

# degenerate pair: band 2 at +k and -k
op, om = ahc(1, 1), ahc(2, 1); pair = coef[0, 3:5].mean()
assert abs(op['tot']-om['tot']) < 1e-10 and abs(pair-op['tot']) < 1e-5*op['scale']
e = levels(0.2*rng.normal(size=(4000, nm))@S.T)
gap_mc, gap_th = np.mean(e[:, 4]-e[:, 3])/0.2, np.sqrt(np.pi*op['deg'])
assert abs(gap_mc/gap_th - 1) < 0.04           # five standard errors of the sampling

# rigid wells plus self-consistent Hartree term
kern = UH*np.exp(-(K*width)**2/2); kern[2*MPW] = 0
def scf(u, vh):
    vb = potential(u[None], 0.0)[0]
    for _ in range(400):
        En, Un = np.linalg.eigh(kin + (vb+vh)[idx])
        Pm = (2/L*Un[:, :NA]@Un[:, :NA].conj().T).ravel()
        new = kern*(np.bincount(idx.ravel(), Pm.real) + 1j*np.bincount(idx.ravel(), Pm.imag))
        if abs(new-vh).max() < 2e-11: return vb+vh, En, Un, vh, vb
        vh = 0.5*(vh+new)
    raise AssertionError("no self-consistency")
Vs, Es, Us, vh0, vb0 = scf(np.zeros(NA), np.zeros(len(K), complex))
hs, Id = 0.0025, np.eye(NA)
V1 = np.zeros((NA, len(K)), complex); V2 = np.zeros((NA, NA, len(K)), complex)
He = np.zeros((NA, NA, 2)); bare_off = 0.0
for i in range(NA):
    p_, m_ = scf(hs*Id[i], vh0), scf(-hs*Id[i], vh0)
    V1[i] = (p_[0]-m_[0])/(2*hs); V2[i, i] = (p_[0]+m_[0]-2*Vs)/hs**2
    He[i, i] = (p_[1]+m_[1]-2*Es)[st]/hs**2
    for j in range(i+1, NA):
        rs = [(s*t, scf(hs*(s*Id[i]+t*Id[j]), vh0)) for s in (1, -1) for t in (1, -1)]
        V2[i, j] = V2[j, i] = sum(s*x[0] for s, x in rs)/(4*hs**2)
        He[i, j] = He[j, i] = sum(s*x[1][st] for s, x in rs)/(4*hs**2)
        bare_off = max(bare_off, abs(sum(s*x[4] for s, x in rs)).max()/(4*hs**2))
Y1 = Us.conj().T@V1[:, idx]@Us; Y2 = Us.conj().T@V2[..., idx]@Us
rs = []
for i, n in enumerate(st):
    D = Y2[:, :, n, n].real
    F = 2*np.einsum('am,bm->ab', Y1[:, n, :]*green(Es, n), Y1[:, :, n]).real
    tol = 1e-3*max(abs(F).max(), abs(D).max())
    assert abs(D+F-He[:, :, i]).max() < tol and abs((D+F).sum(1)).max() < tol
    rs.append(split(D, F, C, 1))
rs = np.array(rs)
assert bare_off < 1e-6 and abs(rs[:, 3]).sum() > 10*abs(rs[:, 1]-rs[:, 2]-rs[:, 3]).sum()

print(f"a = {a} A, tau_B = {tau[1]} A, well width = {width} A, beta = {beta0} 1/A")
print(f"depths A, B = {depth[0]}, {depth[1]} eV; masses = {mass[0]}, {mass[1]} u")
print(f"springs A-B, B-A' = {spring[0]}, {spring[1]} eV/A^2")
print(f"N = {N} cells, {len(m)} plane waves, T = {T0} K, kT = {1e3*KB*T0:.3f} meV")
print("phonon energies (meV):", " ".join(f"{1e3*x:.3f}" for x in hw))
print("Bose occupations:", " ".join(f"{x:.5f}" for x in occ))
print(f"rms displacement A, B = {C[0,0]**.5:.5f}, {C[1,1]**.5:.5f} A")
print("lowest supercell levels (eV):", " ".join(f"{x:.4f}" for x in E[:8]))
print(f"static gap = {E[6]-E[5]:.4f} eV")
print("columns: VBM, CBM, CBM-VBM, all in meV")
def row(lab, x, d=4):
    print(f"{lab:<30}" + " ".join(f"{1e3*y:11.{d}f}" for y in (x[0], x[1], x[1]-x[0])))
row("Fan", [o['fan'] for o in A]); row("DW rigid-ion", [o['ria'] for o in A])
row("DW non-rigid-ion", nri); row("DW full", [o['dw'] for o in A])
row("Fan + rigid-ion DW only", [o['fan']+o['ria'] for o in A])
row("D2 from AHC", D2); row("D2 finite differences", fd2); row("D2 quadrature fit", coef[0, st])
for i, lab in enumerate(("W4", "W1 W3", "W2 W2", "W1 W1 W2", "W1 W1 W1 W1")):
    row("quartic group " + lab, Q[:, i], 5)
row("D4 perturbation theory", D4, 5); row("D4 one-mode part (FD)", one, 5)
row("D4 two-mode part (FD)", two, 5); row("D4 quadrature fit", coef[1, st], 5)
row("sixth order (quadrature fit)", coef[2, st], 5)
row("D2 + D4", D2+D4, 5); row("full harmonic average", full, 5)
row("remainder full - D2 - D4", full-D2-D4, 5)
row("dynamic minus adiab. Fan, m!=n", [o['dyn']-o['fan'] for o in A], 5)  # without the larger on-shell term of the state n itself
row("D2 at T = 0", [ahc(0, b, T=0)['tot'] for b in (1, 2)])
print(f"|sigma d eps/dx|, q=0 optical, VBM, CBM = {1e3*slope[0]:.3f}, {1e3*slope[1]:.3f} meV")
print(f"renormalized gap: D2 {E[6]-E[5]+D2[1]-D2[0]:.5f} eV, full {E[6]-E[5]+full[1]-full[0]:.5f} eV")
print(f"pair band 2, +-k: AHC {1e3*op['tot']:.4f} meV, quadrature mean {1e3*pair:.4f} meV")
print(f"pair coupling s = {1e3*op['deg']**.5:.3f} meV")
print(f"pair mean splitting: sqrt(pi) s {1e3*gap_th:.2f} meV, sampled {1e3*gap_mc:.2f} meV")
print(f"Hartree model: beta = 0, U = {UH} eV A, gap = {Es[6]-Es[5]:.4f} eV")
row("Hartree: Fan", rs[:, 0], 3); row("Hartree: DW rigid-ion", rs[:, 2], 3)
row("Hartree: DW non-rigid-ion", rs[:, 3], 3); row("Hartree: DW full", rs[:, 1], 3)
print("every check passed")
```

Running it gives:

```
a = 2.5 A, tau_B = 1.0 A, well width = 0.35 A, beta = 0.5 1/A
depths A, B = 30.0, 18.0 eV; masses = 10.0, 20.0 u
springs A-B, B-A' = 20.0, 10.0 eV/A^2
N = 3 cells, 31 plane waves, T = 300.0 K, kT = 25.852 meV
phonon energies (meV): 58.327 58.327 124.132 124.132 137.152
Bose occupations: 0.11700 0.11700 0.00828 0.00828 0.00499
rms displacement A, B = 0.04376, 0.03666 A
lowest supercell levels (eV): -18.6060 -16.8224 -16.8224 -4.8801 -4.8801 4.6943 10.6829 26.4408
static gap = 5.9885 eV
columns: VBM, CBM, CBM-VBM, all in meV
Fan                              -21.0963     67.5177     88.6140
DW rigid-ion                      53.0801    -64.3396   -117.4198
DW non-rigid-ion                 -11.5380     -6.8935      4.6444
DW full                           41.5422    -71.2331   -112.7753
Fan + rigid-ion DW only           31.9838      3.1781    -28.8057
D2 from AHC                       20.4459     -3.7154    -24.1613
D2 finite differences             20.4459     -3.7154    -24.1613
D2 quadrature fit                 20.4459     -3.7154    -24.1613
quartic group W4                 -0.58992     0.62695     1.21687
quartic group W1 W3               0.90926    -1.48272    -2.39198
quartic group W2 W2               0.44646     0.19166    -0.25480
quartic group W1 W1 W2           -1.17078     1.25854     2.42932
quartic group W1 W1 W1 W1         0.31870    -0.55212    -0.87082
D4 perturbation theory           -0.08628     0.04232     0.12859
D4 one-mode part (FD)            -0.02603     0.01336     0.03939
D4 two-mode part (FD)            -0.06025     0.02895     0.08920
D4 quadrature fit                -0.08628     0.04232     0.12859
sixth order (quadrature fit)     -0.00022    -0.00034    -0.00012
D2 + D4                          20.35958    -3.67310   -24.03268
full harmonic average            20.35936    -3.67344   -24.03281
remainder full - D2 - D4         -0.00021    -0.00034    -0.00013
dynamic minus adiab. Fan, m!=n    0.00101    -0.27670    -0.27772
D2 at T = 0                       18.7001     -2.5622    -21.2623
|sigma d eps/dx|, q=0 optical, VBM, CBM = 87.907, 13.289 meV
renormalized gap: D2 5.96435 eV, full 5.96448 eV
pair band 2, +-k: AHC 12.7852 meV, quadrature mean 12.7852 meV
pair coupling s = 235.062 meV
pair mean splitting: sqrt(pi) s 416.64 meV, sampled 412.24 meV
Hartree model: beta = 0, U = 4.0 eV A, gap = 5.5029 eV
Hartree: Fan                      -10.058      48.630      58.688
Hartree: DW rigid-ion              50.622     -60.306    -110.927
Hartree: DW non-rigid-ion           1.828      -1.697      -3.524
Hartree: DW full                   52.452     -62.005    -114.457
every check passed
```
